\section*{One-loop QED form factors at timelike momentum: cut, Coulomb phase, threshold, part 2}

A virtual photon creates an electron (momentum $p_1$) and a positron ($p_2$), which attract each other as they separate. The vertex between $\bar u(p_1)$ and $v(p_2)$, to first order in $\alpha=e^2/4\pi$, is
\begin{equation*}
\Gamma^\mu=\gamma^\mu F_1(s)+\frac{i\sigma^{\mu\nu}q_\nu}{2}F_2(s),
\qquad \sigma^{\mu\nu}=\tfrac i2[\gamma^\mu,\gamma^\nu].
\end{equation*}
Units are $\hbar=c=1$, with electron mass $m=1$ unless written; the metric is $(+,-,-,-)$. Here $q=p_1+p_2$, $s=q^2$, $r=\tfrac12(p_1-p_2)$. In the pair's rest frame each particle has speed $\beta$ and momentum $p=\beta/\sqrt{1-\beta^2}$. A small photon mass $\lambda$ regulates the infrared; $\mathcal L=\ln(m^2/\lambda^2)$.

With $k$ the internal electron momentum and $+i0$ in each denominator, the loop correction is
\begin{align}
\Gamma^\mu_{(1)}&=-ie^2\!\int\!\frac{d^4k}{(2\pi)^4}
\frac{N^\mu}{[(p_1-k)^2-\lambda^2][k^2-1][(k-q)^2-1]},
\label{loop}\\
N^\mu&=2(\slashed q-\slashed k)\gamma^\mu\slashed k
+4(2k-q)^\mu-2\gamma^\mu .
\label{num}
\end{align}
Between the spinors, dropping $q^\mu$ terms with coefficients $+1$ and $-1$ in the first two products,
\begin{align}
\slashed p_1\gamma^\mu\slashed p_1&\to2p_1^\mu-\gamma^\mu
\to2r^\mu-\gamma^\mu,\nonumber\\
\slashed p_2\gamma^\mu\slashed p_2&\to-2p_2^\mu-\gamma^\mu
\to2r^\mu-\gamma^\mu,\nonumber\\
\slashed p_1\gamma^\mu\slashed p_2&\to-\gamma^\mu,\nonumber\\
\slashed p_2\gamma^\mu\slashed p_1&\to-4r^\mu-(s-3)\gamma^\mu .
\label{bil}\\
r^\mu&\to\gamma^\mu-\tfrac12 i\sigma^{\mu\nu}q_\nu .
\label{gordon}
\end{align}

The form factors were continued from $s=-4\sinh^2(\eta/2)<0$ to $s+i0$ above threshold, where $\eta=\chi-i\pi$, $\chi=\ln[(1+\beta)/(1-\beta)]$, $\rho=e^{-\chi}$, $x=e^{-\eta}=-\rho+i0$ and $\ln x=\ln\rho+i\pi$. With $\operatorname{Li}_2(z)=\sum_{n\ge1}z^n/n^2$,
\begin{align}
G(\eta)&\equiv-\int_0^\eta\tau\tanh\frac\tau2\,d\tau ,
\label{G}\\
G&=2\ln x\ln(1+x)+2\operatorname{Li}_2(-x)-\tfrac12\ln^2x+\frac{\pi^2}6 ,
\label{dilog}\\
\operatorname{Re}G&=2\ln\rho\ln(1-\rho)+2\operatorname{Li}_2(\rho)
-\tfrac12\ln^2\rho+\tfrac23\pi^2,
\label{reG}\\
\operatorname{Re}F_1-1&=\frac\alpha{4\pi}\Bigl\{\frac{1+\beta^2}\beta
(\operatorname{Re}G-\chi\mathcal L)\nonumber\\
&\hspace{3em}+\frac{1+2\beta^2}\beta\chi+2\mathcal L-4\Bigr\},
\label{ref1}\\
\operatorname{Im}F_1&=\frac\alpha{4\beta}\Bigl[(1+\beta^2)
\ln\frac{4p^2}{\lambda^2}-(1+2\beta^2)\Bigr],
\label{imf1}\\
F_2&=\frac{\alpha(1-\beta^2)}{4\pi\beta}(-\chi+i\pi).
\label{f2cut}
\end{align}
These form factors hold when $\lambda$ is small compared with both $p$ and $m$. The imaginary parts will now be obtained again, directly from real intermediate pairs.

\subsection{Why the cut contains one electron and one positron}

Work in the rest frame, $q=(Q,\mathbf 0)$ with $Q=\sqrt s$. In the loop integral (\ref{loop}), let $E=\sqrt{1+\mathbf k^2}$ be the energy of the internal electron and $\omega=\sqrt{(\mathbf k-\mathbf p)^2+\lambda^2}$ that of the photon, where $\mathbf p$ is the momentum of the outgoing electron. The poles in $k^0$ below the real axis are at $E$, $Q+E$ and $Q/2+\omega$; those above are at $-E$, $Q-E$ and $Q/2-\omega$. An imaginary part can arise when a pole from below meets one from above, because the contour cannot then avoid them.

The meeting $E=Q-E$ occurs when the intermediate pair has the total energy $Q$. The other candidates reduce to $E+\omega=Q/2$, which would mean that a free electron decays into an electron and a massive photon. This is impossible, since $E+\omega\ge\sqrt{p^2+(1+\lambda)^2}>Q/2$.

Close the contour below. At $k^0=E$ the positron denominator is $Q(Q-2E+i0)$, and the residue contributes $(-2\pi i)/(2E)$. The part of the vertex that becomes singular is
\begin{equation}
-\frac{2\pi e^2}{(2\pi)^4}\int\frac{d^3k}{2EQ}\,
\frac{N^\mu}{t-\lambda^2}\,\frac1{Q-2E+i0},\qquad t=(p_1-k)^2 .
\end{equation}
The last factor has imaginary part $-\pi\delta(Q-2E)$. Because $|\mathbf k|^2d|\mathbf k|=|\mathbf k|E\,dE$, the delta function leaves $pE/2$. With $p/Q=\beta/2$ and $e^2=4\pi\alpha$,
\begin{equation}
\operatorname{Im}\Gamma^\mu=\frac{\alpha\beta}{16\pi}
\int d\Omega\,\frac{N^\mu}{t-\lambda^2},
\qquad t=-2p^2(1-c).
\label{cut}
\end{equation}
Here $c$ is the cosine of the angle between $\mathbf k$ and $\mathbf p$, and ``Im'' refers to the coefficients $F_i$, not to the matrix elements. Equation (\ref{cut}) describes the creation of a real pair followed by its rescattering through one exchanged photon.

\subsection{The angular average}

On the cut, $k=\frac12q+cr+\kappa$, where $\kappa$ is orthogonal to $q$ and $r$. The internal positron has momentum $k'=q-k$. In terms of the external momenta,
\begin{equation}
k=\tfrac{1+c}2p_1+\tfrac{1-c}2p_2+\kappa,\qquad
k'=\tfrac{1-c}2p_1+\tfrac{1+c}2p_2-\kappa,
\end{equation}
and (\ref{num}) reads $N^\mu=2\slashed k'\gamma^\mu\slashed k+4(k-k')^\mu-2\gamma^\mu$.

First leave out $\kappa$. The products (\ref{bil}) enter $\slashed k'\gamma^\mu\slashed k$ with weights $(1-c^2)/4$, $(1-c^2)/4$, $(1-c)^2/4$ and $(1+c)^2/4$. The weights add to one, and $s-4=4p^2$, so the coefficient of $\gamma^\mu$ is
\begin{equation}
-1-(s-4)\frac{(1+c)^2}4=-1-p^2(1+c)^2 .
\end{equation}
The coefficient of $r^\mu$ is $(1-c^2)-(1+c)^2=-2c(1+c)$. The first two weights are equal, so the $q^\mu$ terms omitted in (\ref{bil}) cancel.

Terms linear in $\kappa$ vanish in the average over azimuth. For the quadratic term, $\kappa^2=-p^2(1-c^2)$ and $r^2=-p^2$. The average of $\kappa^\mu\kappa^\alpha$ is $\kappa^2/2$ times the metric of the two transverse directions. Hence
\begin{align}
\slashed\kappa\gamma^\mu\slashed\kappa
&=2\kappa^\mu\slashed\kappa-\kappa^2\gamma^\mu
\to-\kappa^2\Bigl[\frac{q^\mu\slashed q}{s}
+\frac{r^\mu\slashed r}{r^2}\Bigr]\nonumber\\
&\to-(1-c^2)r^\mu ,
\end{align}
since between the spinors $\slashed q\to0$ and $\slashed r\to1$. This term enters $N^\mu$ with the factor $-2$. Adding $4(k-k')^\mu\to8cr^\mu$, the coefficient of $r^\mu$ is
\begin{equation}
-4c(1+c)+8c+2(1-c^2)=2(1-c)(1+3c).
\end{equation}
The averaged numerator is
\begin{equation}
N^\mu\to-[4+2p^2(1+c)^2]\gamma^\mu+2(1-c)(1+3c)r^\mu .
\end{equation}

The Gordon identity (\ref{gordon}) assigns the second coefficient to $F_1$ with a plus sign and to $F_2$ with a minus sign. In $F_2$ the factor $1-c$ cancels the photon pole:
\begin{equation}
\operatorname{Im}F_2=\frac{\alpha\beta}8\int_{-1}^1
\frac{1+3c}{p^2}\,dc=\frac{\alpha\beta}{4p^2}
=\frac{\alpha(1-\beta^2)}{4\beta}.
\end{equation}
For $F_1$, use $(1+c)^2=4-(1-c)(3+c)$ to isolate the pole:
\begin{align}
\operatorname{Im}F_1&=\frac{\alpha\beta}8\int_{-1}^1\!dc\,
\frac{4+8p^2-(1-c)[2p^2(3+c)+2+6c]}{2p^2(1-c)+\lambda^2}\nonumber\\
&=\frac{\alpha\beta}8\Bigl[\Bigl(4+\frac2{p^2}\Bigr)
\ln\Bigl(1+\frac{4p^2}{\lambda^2}\Bigr)-6-\frac2{p^2}\Bigr].
\end{align}
In the terms without a pole $\lambda$ has been set to zero. Since $1/p^2=(1-\beta^2)/\beta^2$, the two coefficients are $4+2/p^2=2(1+\beta^2)/\beta^2$ and $6+2/p^2=2(1+2\beta^2)/\beta^2$. For $\lambda\ll p$ this is (\ref{imf1}), so the continued function and the cut agree in the logarithm and in the constant.

\subsection{The Coulomb phase and the real infrared logarithm}

The infrared part of $\operatorname{Im}F_1$ comes from $c\to1$, where the pair rescatters almost straight ahead. It is
\begin{equation}
\phi=\frac{\alpha(1+\beta^2)}{2\beta}\ln\frac{2p}\lambda
=\frac{\alpha}{v_{\rm rel}}\ln\frac{2p}{\lambda},
\qquad v_{\rm rel}=\frac{2\beta}{1+\beta^2}.
\label{phase}
\end{equation}
By the addition law for velocities, $v_{\rm rel}$ is the speed of one particle seen from the other. The amplitude is multiplied by $1+i\phi$, the first-order form of a phase factor; the sign is positive for attraction. The coefficient of $\ln(1/\lambda)$ is fixed, but choosing $2p$ as the scale in the logarithm is a convention. A different scale moves a finite constant between $\phi$ and the remainder $-\alpha(1+2\beta^2)/4\beta$.

To first order, $|F_1|^2=1+2(\operatorname{Re}F_1-1)$, so the imaginary part does not enter the rate. The real part has its own infrared logarithm, which does enter:
\begin{equation}
2\operatorname{Re}F_1\ni-\frac\alpha\pi\ln\frac m\lambda
\Bigl[\frac{1+\beta^2}\beta\chi-2\Bigr].
\label{realir}
\end{equation}
It is cancelled by the emission of unobserved soft photons. A photon of momentum $K$ is emitted by the pair with probability
\begin{equation}
e^2\!\int\!\frac{d^3K}{(2\pi)^32\omega_K}\Bigl[
\frac{2p_1\!\cdot p_2}{(p_1\!\cdot K)(p_2\!\cdot K)}
-\frac1{(p_1\!\cdot K)^2}-\frac1{(p_2\!\cdot K)^2}\Bigr].
\end{equation}
Above $\omega_K\sim\lambda$ the photon may be treated as massless. After multiplication by $\omega_K^2$, the first term integrates over angles to $4\pi(1+\beta^2)\chi/\beta$ and each of the others to $-4\pi$. Up to a resolution energy $\epsilon$, the logarithmic part is $(\alpha/\pi)\ln(\epsilon/\lambda)[(1+\beta^2)\chi/\beta-2]$. Its $\lambda$ dependence is opposite to that of (\ref{realir}). An implementation of a rate therefore needs this soft contribution, with the same regulator, before $\lambda$ is removed.

\subsection{The threshold term}

Near threshold $\beta\to0$, $\chi=2\beta+\frac23\beta^3+\dots$ and $\rho\to1$. Equation (\ref{reG}) gives $\operatorname{Re}G\to2\pi^2/6+2\pi^2/3=\pi^2$. On the cut, (\ref{G}) and $\tanh(\eta/2)=\coth(\chi/2)$ give
\begin{equation}
\frac{d\operatorname{Re}G}{d\chi}=-\chi\coth\frac\chi2=-2+O(\chi^2),
\qquad\operatorname{Re}G=\pi^2-4\beta+O(\beta^3).
\end{equation}
Inserting this in (\ref{ref1}), the leading $\mathcal L$ terms cancel and the constants are $-4+2-4=-6$. Since $(1+\beta^2)\chi/\beta=2+\frac83\beta^2+\dots$,
\begin{equation}
\operatorname{Re}F_1-1=\frac{\pi\alpha}{4\beta}-\frac{3\alpha}{2\pi}
+\frac{\pi\alpha\beta}4-\frac{2\alpha}{3\pi}\beta^2\mathcal L
+O(\alpha\beta^2).
\label{thr}
\end{equation}
The first term is the threshold enhancement. It comes from the $\pi^2$ in $\operatorname{Re}G$, half of which is produced by squaring the $i\pi$ in $\ln x$ during the continuation, while the other half is $2\operatorname{Li}_2(1)+\pi^2/6=\pi^2/3+\pi^2/6$. The infrared logarithm in the real part is suppressed by $\beta^2$, because a slow pair of opposite charges, created at one point, radiates weakly. The imaginary part has no such suppression.

The magnetic form factor has no real term in $1/\beta$: (\ref{f2cut}) gives $\operatorname{Re}F_2\to-\alpha/2\pi$. Its imaginary part does grow, as $\alpha/4\beta$. The Gordon identity shows how the two combine:
\begin{equation}
\Gamma^\mu=(F_1+F_2)\gamma^\mu-F_2r^\mu .
\end{equation}
For a slow pair, the matrix element of $r^\mu$ is smaller than that of $\gamma^\mu$ by two powers of $\beta$, one from $\mathbf r=\mathbf p$ and one from $\bar uv$. The amplitude for creation in an $s$ wave is thus $F_1+F_2$, up to terms of order $\alpha\beta$ from $F_2r^\mu$, and
\begin{equation}
\operatorname{Im}(F_1+F_2)=\phi-\tfrac34\alpha\beta .
\end{equation}
The nonlogarithmic terms in $1/\beta$ have cancelled, leaving the Coulomb phase.

\subsection{Both effects from one nonrelativistic integral}

Let a slow pair, with reduced mass $m/2$, interact through $V=-\alpha e^{-\lambda r}/r$, where $r$ is now the separation. The free outgoing wave from a point source is $-me^{ipr}/(4\pi r)$. To first order in $V$, the amplitude to create the pair at contact with final momentum $\mathbf p$ is multiplied by
\begin{align}
A&=1+\frac{\alpha m}{4\pi}\int d^3r\,
e^{-i\mathbf p\cdot\mathbf r}\,\frac{e^{ipr-\lambda r}}{r^2}\nonumber\\
&=1+\frac{\alpha m}p\int_0^\infty\!\frac{dr}r\,
\sin(pr)\,e^{ipr-\lambda r}\nonumber\\
&=1+\frac\alpha\beta\Bigl[\tfrac12\arctan\frac{2p}\lambda
+\tfrac i4\ln\Bigl(1+\frac{4p^2}{\lambda^2}\Bigr)\Bigr].
\label{yuk}
\end{align}
The angular average of the plane wave is $\sin(pr)/pr$. The last integral is $\int_0^\infty dr\,(e^{2ipr}-1)e^{-\lambda r}/(2ir)=\frac i2\ln(1-2ip/\lambda)$, and $p=m\beta$ for slow particles.

For $\lambda\ll p$ the arctangent is $\pi/2$. The real part becomes $\pi\alpha/4\beta$ and the imaginary part $(\alpha/2\beta)\ln(2p/\lambda)$, which are the leading terms of (\ref{thr}) and (\ref{phase}). The density at contact is raised by twice the real part, $\pi\alpha/2\beta$. The program solves the radial Schr\"odinger equation for this potential and tests the first-order change of both the density and the scattering phase.

Equation (\ref{yuk}) also shows why the order of limits matters. If $p\ll\lambda$, the real correction tends to $\alpha m/\lambda$, and there is no $1/\beta$ growth: at first order, a screened force has no Coulomb singularity at threshold. This limit is meaningful only for $\alpha m\ll\lambda$, where the correction is small. The formulas with $\lambda\to0$ must not be used there. A second condition is $\beta\gg\alpha$. When $\alpha/\beta$ is of order one, the first-order correction is no longer small and the interaction of the slow pair has to be treated beyond this order. Replacing the phase factor by $1+i\phi$ requires in addition $\phi\ll1$, which fails for sufficiently small $\lambda$ even when $\beta\gg\alpha$.

\subsection{A pair at one tenth of the speed of light}

Take $\beta=0.10$ and $\lambda=10^{-6}m$, which is $0.511$ eV. The photon mass is a regulator, not a property of the photon. The pair energy is $1.0271$ MeV, $p=0.1005\,m$, and $\alpha/\beta=0.0730$. The phase follows from (\ref{phase}):
\begin{equation}
\phi=\frac{0.0072974}{0.19802}\times12.2111=0.4500\ \text{rad}.
\end{equation}
Adding the finite remainder gives $\operatorname{Im}F_1=0.4500-0.0186=0.4314$. With $\operatorname{Im}F_2=0.0181$, the sum is $\operatorname{Im}(F_1+F_2)=0.4495$, close to $\phi$ as expected for a slow pair.

The complete one-loop real part is $\operatorname{Re}F_1-1=0.05397$. The threshold term alone gives $0.05731$, too large by 6\% of the complete value. Including the constant gives $0.05731-0.00348=0.05383$, which is low by 0.3\% of the complete value. This closeness is partly accidental: the next two terms of (\ref{thr}), $\pi\alpha\beta/4=0.00057$ and $-(2\alpha/3\pi)\beta^2\mathcal L=-0.00043$, are each about 1\% of the value and nearly cancel for this $\lambda$. Other speeds, with the same $\lambda$, give:

\begin{center}
\begin{tabular}{cccc}
$\beta$ & $\operatorname{Re}F_1-1$ & $\pi\alpha/4\beta$ &
$\pi\alpha/4\beta-3\alpha/2\pi$\\
0.02 & 0.2832 & 0.2866 & 0.2831\\
0.10 & 0.0540 & 0.0573 & 0.0538\\
0.30 & 0.0133 & 0.0191 & 0.0156\\
0.60 & $-0.0092$ & 0.0096 & 0.0061
\end{tabular}
\end{center}

At $\beta=0.60$ the threshold form has the wrong sign. The negative infrared logarithm is then no longer suppressed, so the value depends on $\lambda$ and is not by itself observable.

Reducing $\lambda$ tenfold at $\beta=0.10$ raises $\operatorname{Im}F_1$ by $0.0849$, which is $(\alpha/v_{\rm rel})\ln10$, but changes $\operatorname{Re}F_1$ by only $-0.00007$. This contrast matters when a rate is computed. The square of the imaginary part is $0.4314^2=0.186$, larger than the first-order correction $2\times0.0540=0.108$. It is a term of order $\alpha^2$ that depends on the regulator, and it belongs with the two-loop real part, which is not computed here. At one loop the rate must therefore be expanded to first order in $\alpha$; squaring the complex number $F_1$ numerically would retain an incomplete second-order term.

The numerical check compares the formulas with explicit Dirac matrices on the cut, with Feynman-parameter integrals on and off the cut, and with dispersion integrals over the imaginary parts.

\section*{Computed values}
\begin{verbatim}
alpha = 0.007297353 (dimensionless)
electron mass m = 0.510999 MeV
example beta = 0.10; lambda/m = 1.0e-06
photon mass lambda = 0.5110 eV
s/m^2 = 4.040404; p/m = 0.100504
pair energy sqrt(s) = 1.027147 MeV
relative speed v_rel = 0.198020 c
alpha/beta = 0.072974
ln(2p/lambda) = 12.211098
Re F1 - 1 = 0.05396605
Im F1 = 0.43139061
Re F2 = -0.00115365
Im F2 = 0.01806095
Coulomb phase = 0.44999886 rad
Im F1 minus Coulomb phase = -0.01860825
Im(F1+F2) = 0.44945156
pi alpha/(4 beta) = 0.05731327
-3 alpha/(2 pi) = -0.00348423
-alpha/(2 pi) = -0.00116141
lambda reduced tenfold:
  change of Re F1 = -0.00007160
  change of Im F1 = 0.08485401
beta | Re F1-1 | pi alpha/(4 beta) | with -3 alpha/(2 pi)
0.02 | 0.283179 | 0.286566 | 0.283082
0.05 | 0.111320 | 0.114627 | 0.111142
0.10 | 0.053966 | 0.057313 | 0.053829
0.30 | 0.013277 | 0.019104 | 0.015620
0.60 | -0.009193 | 0.009552 | 0.006068
Checks (form factors divided by alpha):
Dirac cut, largest relative error = 1.0e-06
Feynman off cut, largest error = 1.4e-05
Feynman on cut, largest error = 1.3e-11
q^2/m^2 = -5.0: F1-1 closed = -4.396800
  F1-1 dispersion = -4.396800
  F2 closed = 0.091336; dispersion = 0.091336
beta = 0.005: Re F1-1 minus pi/(4 beta) = -0.47369
  limit -3/(2 pi) = -0.47746
Yukawa lambda/p = 0.2, coupling alpha/beta = 0.001
  density slope: ODE 1.471128, formula 1.471128
  phase slope: ODE 1.153780, formula 1.153780
\end{verbatim}
